\section*{Signed Dot Products from Complementary Magnetic Tunnel Junction Pairs}

\section{Signed weights from positive conductances}

A magnetic tunnel junction stores one bit in the relative orientation of its two magnetic layers. The conductance is $G_P$ when they are parallel and $G_{AP}<G_P$ when they are antiparallel. Junctions joined to a common column wire add their currents, so a column sums products of voltage and conductance. Both conductances are positive, however, while a binary weight may be $-1$. A single column can therefore carry a current that remains even after averaging over everything that could be stored in it. The question is whether a second, complementary column removes this current, and under which conditions the remainder is the signed dot product.

Row $i$, with $i=1,\dots,N$, carries a signed voltage $V_i$ and feeds one junction in a plus column and one in a minus column. The weight $w_i=+1$ is stored as (parallel, antiparallel) and $w_i=-1$ as (antiparallel, parallel), in the order (plus, minus). Current is positive when it flows from a row into a column. Three assumptions define the ideal circuit:
\begin{enumerate}
\item all junctions have the same $G_P$ and the same $G_{AP}$;
\item they are ohmic at the voltages used;
\item both columns are held at zero, the reference from which the $V_i$ are measured.
\end{enumerate}

The word offset also needs a definition. At fixed inputs, the state-independent offset of a current $I(w)$ is its average over all $2^N$ weight patterns,
\begin{equation}
\langle I\rangle=2^{-N}\sum_{w}I(w). \label{eq:mean}
\end{equation}
It may depend on the input voltages, but not on the stored state.

\section{The differential current}

Define
\begin{equation}
\bar G=\frac{G_P+G_{AP}}2,\qquad \Delta G=G_P-G_{AP}. \label{eq:defs}
\end{equation}
Then $G_P=\bar G+\Delta G/2$ and $G_{AP}=\bar G-\Delta G/2$, and the storage rule becomes
\begin{equation}
G_i^{\pm}=\bar G\pm\frac{\Delta G}{2}w_i. \label{eq:encoding}
\end{equation}
For $w_i=+1$ this gives $G_i^+=G_P$ and $G_i^-=G_{AP}$; for $w_i=-1$ the two are exchanged. With the columns at zero, each junction has the full row voltage across it. Kirchhoff's current law gives
\begin{equation}
I_\pm=\sum_iG_i^\pm V_i
=\bar G\,Y\pm\frac{\Delta G}{2}X,
\qquad X=\sum_iw_iV_i,\quad Y=\sum_iV_i. \label{eq:columns}
\end{equation}
Each weight is $+1$ in half of the patterns and $-1$ in the other half, so $\langle X\rangle=0$. Each column alone thus has the offset $\bar GY$, which vanishes if the inputs sum to zero. Subtraction removes it for every input:
\begin{equation}
I_+-I_-=\left(\bar GY+\frac{\Delta G}{2}X\right)-\left(\bar GY-\frac{\Delta G}{2}X\right)
=\Delta G\sum_iw_iV_i. \label{eq:main}
\end{equation}
This is the required result. The factor is $\Delta G$, not $\Delta G/2$, because the two columns contribute equal and opposite signals.

An inverting transimpedance amplifier with feedback resistance $R_f$ gives $V_{\rm out}^\pm=-R_fI_\pm$ in the ideal limit. The difference of the outputs is $-R_f\Delta G\,X$, and the minus sign is removed by exchanging the output leads.

\section{Nonlinear junctions}

Cancellation of the offset needs less than Ohm's law. Let matched junctions have current-voltage curves $I_P(V)$ and $I_{AP}(V)$, and let
\begin{equation}
D(V)=I_P(V)-I_{AP}(V). \label{eq:D}
\end{equation}
A pair contributes $I_P-I_{AP}=D$ to the difference if $w_i=+1$, and $I_{AP}-I_P=-D$ if $w_i=-1$. Hence
\begin{equation}
I_+-I_-=\sum_iw_iD(V_i). \label{eq:nonlinear}
\end{equation}
Its average over states is zero for any two curves, since $\langle w_i\rangle=0$.

Proportionality is a stronger demand. Suppose $I_+-I_-=\kappa X$ for every state. Changing $w_i$ from $+1$ to $-1$ lowers the left side by $2D(V_i)$ and the right side by $2\kappa V_i$, so
\begin{equation}
D(V_i)=\kappa V_i \label{eq:condition}
\end{equation}
must hold with one $\kappa$ at every voltage used. Conversely, inserting \eqref{eq:condition} in \eqref{eq:nonlinear} gives $\kappa X$, so the condition is also sufficient.

Binary inputs $V_i=x_iV_0$ with $x_i=\pm1$ are a useful special case. Any function on two points is a straight line, so $D(x_iV_0)=ax_i+b$ with
\begin{equation}
a=\frac{D(V_0)-D(-V_0)}2,\qquad
b=\frac{D(V_0)+D(-V_0)}2. \label{eq:ab}
\end{equation}
Therefore
\begin{equation}
I_+-I_-=a\sum_iw_ix_i+bW,\qquad W=\sum_iw_i. \label{eq:binary}
\end{equation}
If $D$ is odd, $b=0$ and the dot product is recovered even from nonlinear junctions. An asymmetric barrier can make $b\ne0$. The error $bW$ depends on the stored state and averages to zero, so it is not a state-independent offset.

\section{Imperfect circuits}

\subsection{Finite amplifier gain}

Let the amplifier output be $-A$ times its input voltage $v$. The feedback current is $I=(v+Av)/R_f$, so the column sees the input resistance
\begin{equation}
R=\frac vI=\frac{R_f}{1+A}. \label{eq:R}
\end{equation}
For ohmic junctions the column potential $RI_\pm$, which has the sign of the column current, is subtracted from every row voltage:
\begin{equation}
I_\pm=\sum_iG_i^\pm(V_i-RI_\pm)
\quad\Rightarrow\quad
I_\pm=\frac{\bar GY\pm\Delta G\,X/2}{D_\pm}, \label{eq:loadedcolumn}
\end{equation}
where
\begin{equation}
D_\pm=1+RT_\pm,\qquad T_\pm=\sum_iG_i^\pm=N\bar G\pm\frac{\Delta G}{2}W. \label{eq:T}
\end{equation}
Over the common denominator $D_+D_-$, the numerator of $I_+-I_-$ is
\begin{align}
&\left(\bar GY+\tfrac{\Delta G}{2}X\right)(1+RT_-)
-\left(\bar GY-\tfrac{\Delta G}{2}X\right)(1+RT_+)\nonumber\\
&\qquad=\Delta G\,X+R\bar GY(T_--T_+)+R\tfrac{\Delta G}{2}X(T_-+T_+). \label{eq:numerator}
\end{align}
Since $T_--T_+=-\Delta G\,W$ and $T_-+T_+=2N\bar G$,
\begin{equation}
I_+-I_-=\Delta G\,
\frac{(1+RN\bar G)X-R\bar GWY}{D_+D_-}. \label{eq:loaded}
\end{equation}
As $RN\bar G\to0$ this returns to \eqref{eq:main}. At finite $R$ the gain depends on $W$ and a term in $WY$ appears, which matters most when $X$ is small. Reversing all weights changes the signs of $X$ and $W$ and exchanges $D_+$ with $D_-$. The whole expression then changes sign, so its state average is still zero.

The opposite limit, $RN\bar G\gg1$, shows what is lost. With $\bar V=Y/N$, the leading term of \eqref{eq:loaded} is
\begin{equation}
I_+-I_-\simeq\frac{N\bar G\,\Delta G}{R\,T_+T_-}
\sum_iw_i(V_i-\bar V). \label{eq:floating}
\end{equation}
Each column potential tends to the conductance-weighted mean of the inputs, $\sum_iG_i^\pm V_i/T_\pm$. At this order a voltage common to all rows raises both columns equally and drops out, so only departures from $\bar V$ remain in the signal. The exact numerator of \eqref{eq:loaded} is $X+RN\bar G\sum_iw_i(V_i-\bar V)$, so a small remainder $\Delta G\,X/(D_+D_-)$ is dropped. It is all that is left when the weights are all equal. A good virtual ground is thus needed for the dot product, though not for zero offset.

The same exchange argument covers column wires. If the two columns have the same wiring and amplifiers, and both junctions of each pair are fed at the row voltage $V_i$, their currents are one function $F$ of their conductances, $I_\pm=F(G_1^\pm,\dots,G_N^\pm)$. Reversing all weights exchanges the arguments and reverses the difference. Unequal wiring removes this symmetry. So does a row wire of resistance $r$ between the plus and the minus junction of each pair. It replaces $G_i^-$ by $G_i^-/(1+rG_i^-)$ and, with the columns at zero, leaves an offset of about $rY(G_P^2+G_{AP}^2)/2$, or $3.7$ nA for $r=2\ \Omega$ in the example below. Unequal feedback resistors act in the same way: a fractional excess $\epsilon$ of $R_f$ in the plus column leaves an offset equivalent to the current $\epsilon\bar GY$, or $0.11\ \mu$A for 1\% in that example.

\subsection{Resistance of the row drivers}

Let a driver of resistance $R_d$ feed row $i$, whose actual potential is $u_i$. With both columns at zero,
\begin{equation}
\frac{V_i-u_i}{R_d}=(G_i^++G_i^-)u_i=2\bar Gu_i
\quad\Rightarrow\quad
u_i=\frac{V_i}{1+2\bar GR_d}. \label{eq:driver}
\end{equation}
A complementary pair loads its row equally in both states. Driver resistance therefore changes the common gain but leaves the dot product intact.

\subsection{Effects that restore an offset}

First let the two junctions of a pair differ. Call the plus-column junction $a$ and the minus-column junction $b$, each with its own two conductances. The pair contributes $V_i(G_{P,i}^a-G_{AP,i}^b)$ for $w_i=+1$ and $V_i(G_{AP,i}^a-G_{P,i}^b)$ for $w_i=-1$. Half the sum of these values is the average, so
\begin{equation}
\langle I_+-I_-\rangle=\sum_iV_i(\bar G_i^a-\bar G_i^b). \label{eq:mismatch}
\end{equation}
Suppose that each junction multiplies both nominal conductances by its own independent factor with mean 1 and standard deviation $\sigma$, as a spread in junction area would. The difference $\bar G_i^a-\bar G_i^b$ has variance $2\sigma^2\bar G^2$. Adding the variances of the rows gives
\begin{equation}
\delta I_{\rm off}=\sqrt2\,\sigma\bar G|V|,\qquad
|V|=\Big(\sum_iV_i^2\Big)^{1/2}. \label{eq:spread}
\end{equation}
In any one state each pair contains one parallel and one antiparallel junction. The total error, including its state-dependent part, is therefore
\begin{equation}
\delta I_{\rm tot}=\sigma|V|\sqrt{G_P^2+G_{AP}^2}. \label{eq:total}
\end{equation}

Next let high-gain amplifiers hold the columns at small potentials $e_\pm$ instead of zero. Then $I_\pm=\sum_iG_i^\pm(V_i-e_\pm)$, and \eqref{eq:T} gives
\begin{align}
I_+-I_-&=\Delta G\,X-T_+e_++T_-e_-\nonumber\\
&=\Delta G\,X-N\bar G(e_+-e_-)-\frac{\Delta G}{2}W(e_++e_-). \label{eq:ampoffset}
\end{align}
The middle term is a state-independent offset, caused by the difference of the two amplifier offsets. The last term depends on the state. Each output voltage is $e_\pm-R_fI_\pm$, so the difference of the outputs also contains $e_+-e_-$ directly.

The two effects scale differently with $N$. Since $\langle w_iw_j\rangle=0$ for $i\ne j$, the rms signal over all states is $\Delta G|V|$, which grows as $\sqrt N$ at fixed input magnitude. The spread offset grows at the same rate, whereas the amplifier offset grows as $N$.

\section{An eight-row example}

Take CoFeB/MgO/CoFeB junctions with rough typical parameters: diameter 50 nm, resistance-area product $10\ \Omega\,\mu{\rm m}^2$ and magnetoresistance ratio $m_0=G_P/G_{AP}-1=1.20$. The area is $0.001963\ \mu{\rm m}^2$, so
\begin{equation}
G_P=\frac{0.001963}{10}\ {\rm S}=196.3\ \mu{\rm S},\qquad
G_{AP}=\frac{G_P}{2.20}=89.25\ \mu{\rm S}. \label{eq:values}
\end{equation}
Hence $\bar G=142.8\ \mu$S and $\Delta G=107.1\ \mu$S. The weights and inputs are
\begin{align}
w&=(+1,-1,+1,-1,+1,+1,-1,+1),\nonumber\\
V&=(40,-20,60,-60,20,-40,60,20)\ {\rm mV}. \label{eq:inputs}
\end{align}
Their sums are
\begin{align}
X&=40+20+60+60+20-40-60+20=120\ {\rm mV},\nonumber\\
Y&=80\ {\rm mV},\qquad W=2. \label{eq:sums}
\end{align}
The two parts of \eqref{eq:columns} are $\bar GY=11.424\ \mu$A and $\Delta G\,X/2=6.426\ \mu$A, so
\begin{align}
I_+&=11.424+6.426=17.850\ \mu{\rm A},\nonumber\\
I_-&=11.424-6.426=4.998\ \mu{\rm A},\nonumber\\
I_+-I_-&=12.85\ \mu{\rm A}. \label{eq:example}
\end{align}
With $R_f=10\ {\rm k}\Omega$ the differential output is $-128.5$ mV. Nodal solution of the single column for all 256 patterns gives a mean of $11.42\ \mu$A, in agreement with $\bar GY$.

The resolution needed follows from the inputs. Reversing a weight changes $X$ by $2|V_i|$, a multiple of 40 mV. Different values of $X$ are therefore at least 40 mV apart, or $4.28\ \mu$A in current. A decision threshold midway between neighbours at this spacing allows an error of $2.14\ \mu$A.

\subsection{Effects on gain and linearity}

Magnetoresistance falls with bias. Model this by an ohmic parallel state and a ratio $m(V)=m_0/(1+V^2/V_h^2)$, with the rough value $V_h=500$ mV. Then
\begin{equation}
D(V)=G_PV\frac{m(V)}{1+m(V)}
=\frac{\Delta G\,V}{1+V^2/[(1+m_0)V_h^2]}, \label{eq:bias}
\end{equation}
where $\Delta G=G_Pm_0/(1+m_0)$ was used. At 60 mV the correction in the denominator is $0.0144/2.20=0.0065$. The example current becomes $12.81\ \mu$A, and the largest departure from a least-squares linear law over all states is 73 nA.

To model an asymmetric barrier, multiply the antiparallel current by $1+sV$ with an assumed $s=0.2$ per volt. The even part of $D$ is then $-sV^2G_{AP}(V)$. For inputs of $\pm60$ mV this gives $b=-65$ nA in \eqref{eq:binary}.

An amplifier gain of 1000 gives $R=9.99\ \Omega$ and $RN\bar G=0.0114$. Equation \eqref{eq:loaded} then gives $12.68\ \mu$A. Separately, let ideal amplifiers sit next to row 8, and let each column have $2\ \Omega$ of wire between neighbouring cells. The differential current is then $12.73\ \mu$A. Doubling the wire resistance of the plus column alone creates a state-independent offset of $-42$ nA.

Row drivers of $100\ \Omega$ multiply the ideal current by $1/(1+0.0286)=0.972$. A select transistor has a larger effect. Treated as an equal linear resistance of $1\ {\rm k}\Omega$ in series with each junction, it replaces $G$ by $1/(1/G+1\ {\rm k}\Omega)$ and lowers $\Delta G$ by 23\%. It takes a larger fraction of the voltage from the more conducting state.

\subsection{Effects on offset and noise}

An amplifier mismatch $e_+-e_-=1$ mV gives
\begin{equation}
-N\bar G(e_+-e_-)=-8(142.8\ \mu{\rm S})(1\ {\rm mV})=-1.14\ \mu{\rm A}. \label{eq:ampnumber}
\end{equation}
This average over states is 9\% of the ideal example current, although the mismatch is below 1\% of $X$, because it contains the sum of all eight mean conductances.

For a rough junction spread $\sigma=5\%$ and $|V|=123.3$ mV, \eqref{eq:spread} gives an rms offset of $1.2\ \mu$A and \eqref{eq:total} a total rms error of $1.3\ \mu$A. The total is about 60\% of the allowed $2.14\ \mu$A, so errors beyond the threshold would not be rare for a normal distribution. At fixed inputs, weights and temperature, this error is the same in every reading of the same junctions. With high-gain amplifiers and negligible wire resistance, averaging the readings for $w$ and $-w$ at given inputs yields its offset part together with any amplifier offset.

Noise differs from read to read. Let electrons cross each barrier in independent events, with occupations $f_L$ and $f_R$ on the two sides. The forward and backward currents are $(G/e)\int f_L(1-f_R)\,dE$ and $(G/e)\int f_R(1-f_L)\,dE$. For a bias $V>0$, the Fermi functions obey $f_L(1-f_R)=(f_L-f_R)/(1-e^{-eV/k_BT})$, and the backward product is smaller by $e^{-eV/k_BT}$. Since $\int(f_L-f_R)\,dE=eV$, adding the currents and multiplying by $2e$ for independent events gives the one-sided spectral density
\begin{equation}
S_I=2eGV\,\frac{1+e^{-eV/k_BT}}{1-e^{-eV/k_BT}}
=2eGV\coth\frac{eV}{2k_BT}. \label{eq:noise}
\end{equation}
At small bias this is the thermal value $4k_BTG$. Adding all sixteen junctions and the thermal noise of both feedback resistors gives 50 nA rms at 300 K in a 50 MHz bandwidth. That is about one fortieth of the allowed error. Amplifier noise, magnetic fluctuations and the $1/f$ resistance noise of the barrier are left out; in junctions this small the last can be comparable to the value found.

\subsection{Limits set by the junction}

Across a 1 nm barrier, 60 mV produces $0.6$ MV/cm, or 6\% of a rough breakdown field of 10 MV/cm.

Reading can also reverse a bit through spin-transfer torque. Take a uniaxial macrospin at angle $\theta$ from its stored direction, with energy barrier $\Delta k_BT$ and a torque proportional to $\sin\theta$. Its drift in angle follows the effective potential
\begin{equation}
\frac{U}{k_BT}=\Delta\left[\sin^2\theta+2j(\cos\theta-1)\right],
\qquad j=\frac I{I_c}, \label{eq:potential}
\end{equation}
where $I_c$ is the current at which the stored direction loses stability. Setting $dU/d\theta=0$ away from the poles gives $\cos\theta=j$. The barrier is therefore
\begin{equation}
\Delta(1-j^2+2j^2-2j)=\Delta(1-j)^2. \label{eq:barrier}
\end{equation}
Take the rough values $\Delta=60$ at 300 K, $I_c=60\ \mu$A and attempt rate $10^9\ {\rm s}^{-1}$. A parallel junction at 60 mV carries $11.8\ \mu$A, so $j=0.196$. In the unfavourable polarity its reversal rate is $10^9e^{-60(1-j)^2}=1.5\times10^{-8}\ {\rm s}^{-1}$ under continuous bias. At 358 K, with the barrier energy and $I_c$ held fixed, it is $7.9\times10^{-6}\ {\rm s}^{-1}$, or one reversal in about 35 hours of bias. A barrier energy that falls on warming would raise this rate further. A layer 50 nm wide may also reverse through a domain, which the macrospin leaves out, so these rates are only estimates.

\subsection{Comparison with real arrays}

All device parameters here are rough. In a real array the junctions are not exactly matched, and each may have a select transistor in series. For the values used, the transistor lowers the ideal $12.85\ \mu$A by 23\%, while junction spread adds an rms error of about 10\% of the example current: $1.3\ \mu$A of $12.85\ \mu$A without the transistor, and $1.0\ \mu$A of $9.9\ \mu$A with it, since the series resistance damps the spread along with the signal. Warming both columns equally from 300 K to 358 K, with $G_{AP}$ rising by a rough 0.1\% per kelvin and $G_P$ held fixed, lowers the gain by 4.8\%. A common gain change can be calibrated at a given temperature. An offset needs its own correction, which for unequal junctions depends on the inputs through \eqref{eq:mismatch}.

\section*{Numbers as computed}
\begin{verbatim}
Weights: [1, -1, 1, -1, 1, 1, -1, 1]
Row voltages (mV): [40, -20, 60, -60, 20, -40, 60, 20]
Junction diameter, rough: 50 nm
Resistance-area product, rough: 10 ohm um2
Magnetoresistance ratio, rough: 120 %
Junction area: 0.001963 um2
Parallel conductance G_P: 196.3 uS
Antiparallel conductance G_AP: 89.25 uS
Mean conductance: 142.8 uS
Conductance difference: 107.1 uS
Sum of row voltages: 80 mV
Signed dot product: 120 mV
Plus-column current: 17.85 uA
Minus-column current: 4.998 uA
Differential current: 12.85 uA
Single-column offset, mean of 256 states: 11.42 uA
Feedback resistance: 10 kohm
Differential output voltage: -128.5 mV
Half-value bias of magnetoresistance, rough: 500 mV
Difference with bias dependence: 12.81 uA
Largest misfit to a linear law, all states: 73.18 nA
Barrier asymmetry, assumed: 0.2 per V
Even part b at 60 mV, per unit of weight sum: -64.76 nA
Amplifier gain: 1000 (no unit)
Amplifier input resistance: 9.99 ohm
Difference with finite gain: 12.68 uA
Wire resistance per cell: 2 ohm
Difference with equal column wires: 12.73 uA
Offset if plus-column wire is doubled: -42.19 nA
Row-driver resistance: 100 ohm
Gain factor from row driver: 0.9722 (no unit)
Select-transistor resistance, rough: 1000 ohm
Gain change from select transistor: -23.26 %
Amplifier offset mismatch: 1 mV
Current offset from that mismatch: -1.142 uA
Relative junction spread, rough: 5 %
Rms offset from junction spread: 1.245 uA
Rms total error from junction spread: 1.33 uA
Noise bandwidth: 50 MHz
Rms current noise at 300 K: 49.77 nA
Antiparallel conductance drift, rough: 0.1 %/K
Gain change from 300 K to 358 K: -4.833 %
Barrier thickness, rough: 1 nm
Largest barrier field: 0.6 MV/cm
Breakdown field, rough: 10 MV/cm
Largest field over breakdown field: 0.06 (no unit)
Thermal stability at 300 K, rough: 60 kT
Critical switching current, rough: 60 uA
Attempt rate, rough: 1e+09 1/s
Largest junction current over critical: 0.1963 (no unit)
Read-disturb rate at 300 K: 1.5e-08 1/s
Read-disturb rate at 358 K: 7.9e-06 1/s
\end{verbatim}
